# Monotone Newton Iteration for the van der Pauw Sheet Resistance: test program

```python
# Result under test: for any positive readings R_A, R_B the van der Pauw equation
#   f(x) = exp(-pi R_A x) + exp(-pi R_B x) - 1 = 0,   x = 1/R_s,
# is solved by Newton iteration from x = 0, which rises monotonically to the root.
# R_s: sheet resistance (ohm per square); x: sheet conductance (siemens).
# R_A, R_B: four-terminal resistances of a uniform sheet with edge contacts.
import numpy as np
import mpmath as mp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

PI = np.pi


def f(x, r1, r2):
    """Van der Pauw function, arranged to keep accuracy for unequal readings."""
    return np.exp(-PI * max(r1, r2) * x) + np.expm1(-PI * min(r1, r2) * x)


def slope(x, r1, r2):
    return -PI * (r1 * np.exp(-PI * r1 * x) + r2 * np.exp(-PI * r2 * x))


def newton_step(x, r1, r2):
    return x - f(x, r1, r2) / slope(x, r1, r2)


def newton_path(r1, r2, start=0.0, tol=1e-12):
    """Iterate from the left until f(x * (1 + tol)) is no longer positive."""
    path = [start]
    while f(path[-1] * (1 + tol), r1, r2) > 0:
        path.append(newton_step(path[-1], r1, r2))
        assert len(path) < 200
    return np.array(path)


def reference_root(r1, r2):
    """Bracketing search on a logarithmic form of the equation."""
    big, small = max(r1, r2), min(r1, r2)
    low = 0.9 * np.log(2) / (PI * (r1 + r2) / 2)
    high = 1.1 * np.log(2) / (PI * small)
    return brentq(lambda x: np.log(-np.expm1(-PI * small * x)) + PI * big * x,
                  low, high, xtol=1e-30, rtol=1e-15)


def rectangle_reading(along, across, inset_along=0.0, inset_across=0.0):
    """R/R_s from the cosine series: current along one side, voltage opposite."""
    n = np.arange(1, 40, 2)
    k = n * PI / along
    pins = (np.cosh(k * inset_across) * np.cos(k * inset_along))**2
    return 8 / PI * np.sum(pins / (n * np.sinh(k * across)))


def network_readings(side_x, side_y, cells, inset_cells=0, dome=0.0):
    """Both readings of a resistor network; sheet conductance is 1 at the centre."""
    n = cells + 1
    s = np.linspace(-1, 1, n)
    sheet = 1 - dome * (s[:, None]**2 + s[None, :]**2) / 2
    index = np.arange(n * n).reshape(n, n)
    border = np.ones(n)
    border[[0, -1]] = 0.5
    ratio = side_y / side_x
    gx = ratio * border[None, :] * (sheet[1:] + sheet[:-1]) / 2
    gy = border[:, None] * (sheet[:, 1:] + sheet[:, :-1]) / (2 * ratio)
    p = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
    q = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    matrix = coo_matrix((np.concatenate([g, g, -g, -g]),
                         (np.concatenate([p, q, p, q]),
                          np.concatenate([p, q, q, p]))),
                        shape=(n * n, n * n)).tocsc()
    solver = splu(matrix[1:, 1:].tocsc())
    lo, hi = inset_cells, cells - inset_cells
    c1, c2, c3, c4 = index[lo, lo], index[hi, lo], index[hi, hi], index[lo, hi]

    def reading(source, drain, plus, minus):
        current = np.zeros(n * n)
        current[source] += 1
        current[drain] -= 1
        volt = np.concatenate([[0.0], solver.solve(current[1:])])
        return volt[plus] - volt[minus]

    return reading(c1, c2, c4, c3), reading(c1, c4, c2, c3)


rng = np.random.default_rng(7)

# The equation itself: half-plane potentials for random contact positions.
for _ in range(200):
    p1, p2, p3, p4 = np.cumsum(rng.uniform(0.1, 2.0, 4))

    def potential(r, source, drain):
        return (-np.log(abs(r - source)) + np.log(abs(r - drain))) / PI

    ra = potential(p4, p1, p2) - potential(p3, p1, p2)
    rb = potential(p1, p2, p3) - potential(p4, p2, p3)
    assert ra > 0 and rb > 0 and abs(f(1.0, ra, rb)) < 1e-12

# The equation on rectangles, where the readings come from a cosine series.
series_residual = max(abs(f(1.0, rectangle_reading(q, 1), rectangle_reading(1, q)))
                      for q in (0.4, 0.7, 1.0, 1.5, 3.0))
assert series_residual < 1e-12

# Monotone convergence, bracket and step-count bound for random pairs.
pairs = 10**rng.uniform(-3, 3, (2000, 2))
largest_count = 0
for r1, r2 in pairs:
    path, root = newton_path(r1, r2), reference_root(r1, r2)
    assert np.all(np.diff(path) > 0)
    assert np.all(path <= root * (1 + 1e-13))
    assert abs(path[-1] / root - 1) < 2e-12
    assert np.all(path[1:] * PI * max(r1, r2) < np.arange(1, len(path)))
    assert np.log(2) / (PI * (r1 + r2) / 2) <= root * (1 + 1e-13)
    assert root <= np.log(2) / (PI * min(r1, r2)) * (1 + 1e-13)
    largest_count = max(largest_count, len(path) - 1)

# Worked example: a film with readings in the ratio three to one.
R_A, R_B, thickness_nm = 6.0, 2.0, 10.0
path = newton_path(R_A, R_B)
x_root = path[-1]
R_s = 1 / x_root
cubic = np.roots([1, 0, 1, -1])
u_root = cubic[np.argmin(abs(cubic.imag))].real
R_s_cubic = -PI * R_B / np.log(u_root)
assert abs(R_s / R_s_cubic - 1) < 1e-11
resistivity = R_s * thickness_nm * 0.1        # 1 ohm nm = 0.1 microohm cm
R_average = PI * (R_A + R_B) / 2 / np.log(2)
assert R_average > R_s

# Quadratic convergence, measured in high precision against the cubic root.
mp.mp.dps = 80
u_mp = mp.findroot(lambda u: u**3 + u - 1, mp.mpf(u_root))
x_exact = -mp.log(u_mp) / (mp.pi * R_B)
x_mp, errors = mp.mpf(0), [x_exact]
for _ in range(6):
    ea, eb = mp.exp(-mp.pi * R_A * x_mp), mp.exp(-mp.pi * R_B * x_mp)
    x_mp += (ea + eb - 1) / (mp.pi * (R_A * ea + R_B * eb))
    errors.append(x_exact - x_mp)
ea, eb = np.exp(-PI * R_A * x_root), np.exp(-PI * R_B * x_root)
newton_constant = PI * (R_A**2 * ea + R_B**2 * eb) / (2 * (R_A * ea + R_B * eb))
measured_constant = float(errors[6] / errors[5]**2)
assert abs(measured_constant / newton_constant - 1) < 1e-9

# Other choices of variable and start.
R_guess = 100.0
x_guess = 1 / R_guess
slope_in_R = -slope(x_guess, R_A, R_B) / R_guess**2
R_next = R_guess - f(x_guess, R_A, R_B) / slope_in_R
step_R = 1e-3
numeric_slope = (f(1 / (R_guess + step_R), R_A, R_B)
                 - f(1 / (R_guess - step_R), R_A, R_B)) / (2 * step_R)
assert abs(numeric_slope / slope_in_R - 1) < 1e-6 and R_next < 0
same_start = newton_path(R_A, R_B, start=x_guess)
assert np.all(np.diff(same_start) > 0) and abs(same_start[-1] / x_root - 1) < 1e-11
x_right = 3 * x_root
x_after = newton_step(x_right, R_A, R_B)
recovery = newton_path(R_A, R_B, start=x_after)
assert x_after < 0 and np.all(np.diff(recovery) > 0)
assert abs(recovery[-1] / x_root - 1) < 1e-11

# Propagation of reading errors, checked by finite differences of the solver.
weight_A = R_A * ea / (R_A * ea + R_B * eb)
weight_B = 1 - weight_A
h = 1e-4
for weight, up, down in (
        (weight_A, (R_A * (1 + h), R_B), (R_A * (1 - h), R_B)),
        (weight_B, (R_A, R_B * (1 + h)), (R_A, R_B * (1 - h)))):
    change = np.log(newton_path(*down)[-1] / newton_path(*up)[-1]) / (2 * h)
    assert abs(change - weight) < 1e-6

# Rectangle with corner contacts that reproduces the two readings.
short_mm = 10.0
aspect = brentq(lambda q: rectangle_reading(q, 1) / rectangle_reading(1, q)
                - R_A / R_B, 1.0, 2.0, xtol=1e-14)
long_mm = aspect * short_mm
assert abs(R_s * rectangle_reading(long_mm, short_mm) / R_A - 1) < 1e-10

# Resistor network against the series, for corner pins and for inset pins.
exact = np.array([rectangle_reading(long_mm, short_mm),
                  rectangle_reading(short_mm, long_mm)])
coarse = np.array(network_readings(long_mm, short_mm, 40))
fine = np.array(network_readings(long_mm, short_mm, 80))
network_error = np.max(abs(fine / exact - 1))
assert network_error < 2e-3
assert np.all(abs((coarse - exact) / (fine - exact) - 4) < 0.5)
dx, dy = 0.1 * long_mm, 0.1 * short_mm
inset_series = np.array([rectangle_reading(long_mm, short_mm, dx, dy),
                         rectangle_reading(short_mm, long_mm, dy, dx)])
inset_network = np.array(network_readings(long_mm, short_mm, 80, inset_cells=8))
assert np.max(abs(inset_network / fine - inset_series / exact)) < 5e-4


def inset_shift(w):
    """Relative error of extracted R_s, corner pins w (mm) from both near edges."""
    r1 = rectangle_reading(long_mm, short_mm, w, w)
    r2 = rectangle_reading(short_mm, long_mm, w, w)
    return 1 / newton_path(r1, r2)[-1] - 1


shift_half, shift_one = inset_shift(0.5), inset_shift(1.0)
assert 15 < shift_one / shift_half < 17

# Dome-shaped thickness: extracted conductance against the area mean.
# Each extracted value is divided by that of a uniform network on the same mesh.
dome = 0.10
dome_shift = []
for cells, uniform in ((40, coarse), (80, fine)):
    x_dome = newton_path(*network_readings(long_mm, short_mm, cells, dome=dome))[-1]
    relative = x_dome / newton_path(*uniform)[-1]
    assert 1 - dome < relative < 1
    dome_shift.append(relative / (1 - dome / 3) - 1)
assert abs(dome_shift[1] - dome_shift[0]) < 1e-3

oxide_nm, temperature_slope, reading_error = 1.0, 0.02, 0.001
rho_oxide = R_s * (thickness_nm - oxide_nm) * 0.1

print(f"Readings R_A, R_B: {R_A:.1f}, {R_B:.1f} ohm")
print(f"Nominal film thickness: {thickness_nm:.1f} nm")
for n, x in enumerate(path):
    resistance = "infinite" if x == 0 else f"{1 / x:.8f}"
    print(f"n={n}: x = {1e3 * x:.8f} mS, 1/x = {resistance} ohm, "
          f"relative error {float(errors[n] / x_exact):.2e}")
print(f"Sheet resistance from Newton: {R_s:.6f} ohm per square")
print(f"Real root u of u^3+u=1: {u_root:.8f}")
print(f"Sheet resistance from cubic: {R_s_cubic:.6f} ohm per square")
print(f"Resistivity at nominal thickness: {resistivity:.3f} microohm cm")
print(f"Plain-average sheet resistance: {R_average:.4f} ohm per square")
print(f"Plain-average excess: {100 * (R_average / R_s - 1):.2f} %")
print(f"Newton constant C, formula: {newton_constant:.6f} ohm")
print(f"Newton constant C, measured: {measured_constant:.6f} ohm")
print(f"Newton in R_s from {R_guess:.0f} ohm goes to: {R_next:.2f} ohm")
print(f"Newton in x from {1e3 * x_guess:.0f} mS: {len(same_start) - 1} steps to root")
print(f"Right-hand start {1e3 * x_right:.3f} mS goes to: {1e3 * x_after:.3f} mS")
print(f"Further steps from there to root: {len(recovery) - 1}")
for ratio in (1.0, 3.0, 1e2, 1e4, 1e6):
    trial = newton_path(ratio, 1.0)
    print(f"Reading ratio {ratio:.0f}: {len(trial) - 1} steps, "
          f"pi R_max x* = {PI * ratio * trial[-1]:.4f}")
print(f"Random pairs tested: {len(pairs)}, most steps: {largest_count}")
print(f"Largest rectangle-series residual of f: {series_residual:.1e}")
print(f"Error weights w_A, w_B: {weight_A:.4f}, {weight_B:.4f}")
print(f"R_s shift for {100 * reading_error:.1f} % error in R_A: "
      f"{100 * weight_A * reading_error:.4f} %")
print(f"Model rectangle: {long_mm:.3f} mm by {short_mm:.3f} mm")
print(f"Network error at 80 cells per side: {100 * network_error:.4f} %")
print(f"R_s shift, corner pins 0.5 mm from both edges: {100 * shift_half:.4f} %")
print(f"R_s shift, corner pins 1.0 mm from both edges: {100 * shift_one:.4f} %")
print(f"Dome: corner conductance lower than centre by {100 * dome:.0f} %")
print(f"Dome: mesh-corrected excess over mean conductance, 40 cells: {100 * dome_shift[0]:.4f} %")
print(f"Dome: mesh-corrected excess over mean conductance, 80 cells: {100 * dome_shift[1]:.4f} %")
print(f"Resistivity if {oxide_nm:.0f} nm is oxide: {rho_oxide:.3f} microohm cm")
print(f"Oxide change of resistivity: {100 * (rho_oxide / resistivity - 1):.1f} %")
print(f"Rough temperature slope assumed: {temperature_slope:.2f} microohm cm/K")
print(f"Resistivity shift per kelvin: {100 * temperature_slope / resistivity:.2f} %")
print("tests ok")
```

It prints:

```
Readings R_A, R_B: 6.0, 2.0 ohm
Nominal film thickness: 10.0 nm
n=0: x = 0.00000000 mS, 1/x = infinite ohm, relative error 1.00e+00
n=1: x = 39.78873577 mS, 1/x = 25.13274123 ohm, relative error 3.46e-01
n=2: x = 57.99289580 mS, 1/x = 17.24349140 ohm, relative error 4.67e-02
n=3: x = 60.78161142 mS, 1/x = 16.45234433 ohm, relative error 8.97e-04
n=4: x = 60.83617462 mS, 1/x = 16.43758843 ohm, relative error 3.33e-07
n=5: x = 60.83619488 mS, 1/x = 16.43758295 ohm, relative error 4.59e-14
Sheet resistance from Newton: 16.437583 ohm per square
Real root u of u^3+u=1: 0.68232780
Sheet resistance from cubic: 16.437583 ohm per square
Resistivity at nominal thickness: 16.438 microohm cm
Plain-average sheet resistance: 18.1294 ohm per square
Plain-average excess: 10.29 %
Newton constant C, formula: 6.803194 ohm
Newton constant C, measured: 6.803194 ohm
Newton in R_s from 100 ohm goes to: -256.69 ohm
Newton in x from 10 mS: 5 steps to root
Right-hand start 182.509 mS goes to: -67.569 mS
Further steps from there to root: 7
Reading ratio 1: 5 steps, pi R_max x* = 0.6931
Reading ratio 3: 5 steps, pi R_max x* = 1.1467
Reading ratio 100: 8 steps, pi R_max x* = 3.3987
Reading ratio 10000: 12 steps, pi R_max x* = 7.2322
Reading ratio 1000000: 16 steps, pi R_max x* = 11.3834
Random pairs tested: 2000, most steps: 16
Largest rectangle-series residual of f: 1.4e-16
Error weights w_A, w_B: 0.5828, 0.4172
R_s shift for 0.1 % error in R_A: 0.0583 %
Model rectangle: 11.889 mm by 10.000 mm
Network error at 80 cells per side: 0.0374 %
R_s shift, corner pins 0.5 mm from both edges: -0.0153 %
R_s shift, corner pins 1.0 mm from both edges: -0.2445 %
Dome: corner conductance lower than centre by 10 %
Dome: mesh-corrected excess over mean conductance, 40 cells: 1.7941 %
Dome: mesh-corrected excess over mean conductance, 80 cells: 1.7984 %
Resistivity if 1 nm is oxide: 14.794 microohm cm
Oxide change of resistivity: -10.0 %
Rough temperature slope assumed: 0.02 microohm cm/K
Resistivity shift per kelvin: 0.12 %
tests ok
```
